# Thermally Activated Jumps in Point and Line Thermal Spikes: test program

```python
# Thermally activated jumps in a spike, initially cold solid:
#   point source: jumps            = A3 * n*nu/D * (Q/(c*E))**(5/3)
#   line source:  jumps per length = A2 * n*nu/D * (F/(c*E))**2
# n: atoms per volume; nu: attempt rate; E: barrier; D: heat diffusivity;
# c: heat capacity per volume in units of k_B; theta = k_B*T, an energy;
# Q: deposited energy; F: deposited energy per length.
# The laws are tested against space-time sums over the temperature field and
# against a finite-volume solution of the heat equation.
# Units: nm, ps, eV. Material parameters are rough values for hcp cobalt.
import numpy as np
from scipy.special import gamma, gammainc
from scipy.constants import k as k_joule, e as charge

KB = k_joule / charge            # eV/K
DENSITY = 90.0                   # atoms/nm^3
CAPACITY = 3.0 * DENSITY         # classical lattice value, k_B/nm^3
BARRIER = 0.4                    # eV, hot disordered core
ATTEMPT = 10.0                   # 1/ps
DIFFUSIVITY = 1.0                # nm^2/ps, lattice heat only
DIFFUSIVITY_ELECTRONS = 10.0     # nm^2/ps, electrons fully coupled
MELT_KELVIN = 1770.0
MELT = KB * MELT_KELVIN          # eV
LATENT_PER_ATOM = 0.17           # eV
LOSS_TIME = 5.0                  # ps, lattice heat lost to cold electrons
CORE = 1.0                       # nm, Gaussian width per axis
WINDOW = 20.0                    # ps
SOLID_ANGLE = {2: 2 * np.pi, 3: 4 * np.pi}


def law_prefactor(dim):
    a, p = dim / 2, 1 + 2 / dim
    return a**a / (a + 1)**(a + 1) / (4 * np.pi) * gamma(p + 1)


def law_jumps(dim, source, diffusivity=DIFFUSIVITY):
    size = source / (CAPACITY * BARRIER)
    return (law_prefactor(dim) * DENSITY * ATTEMPT / diffusivity
            * size**(1 + 2 / dim))


def field(dim, source, r, t):
    spread = 4 * DIFFUSIVITY * t
    return (source / CAPACITY / (np.pi * spread)**(dim / 2)
            * np.exp(-r**2 / spread))


def sample_field(dim, source):
    """Temperature field and space-time weights on a fixed midpoint grid."""
    dt, dr = WINDOW / 2000, 12.0 / 1000
    t = ((np.arange(2000) + 0.5) * dt)[:, None]
    r = ((np.arange(1000) + 0.5) * dr)[None, :]
    theta = np.maximum(field(dim, source, r, t), 1e-300)
    weight = SOLID_ANGLE[dim] * r**(dim - 1) * dr * dt
    return theta, t, weight


def jump_density(theta, weight):
    return DENSITY * ATTEMPT * np.exp(-BARRIER / theta) * weight


def solve_heat(dim, source, core, latent=0.0, loss_rate=0.0,
               background=0.0, step=0.1):
    """Excess jumps within WINDOW from an explicit finite-volume solution.

    heat is the energy density divided by CAPACITY; latent uses that scale.
    """
    faces = np.linspace(0.0, 20.0, round(20.0 / step) + 1)
    centre = 0.5 * (faces[1:] + faces[:-1])
    volume = SOLID_ANGLE[dim] * np.diff(faces**dim) / dim
    conductance = (SOLID_ANGLE[dim] * faces[1:-1]**(dim - 1)
                   * DIFFUSIVITY / step)
    shape = np.exp(-centre**2 / (2 * core**2))
    heat = background + source / CAPACITY * shape / np.sum(shape * volume)
    dt = 0.25 * step**2 / DIFFUSIVITY
    baseline = np.exp(-BARRIER / background) if background > 0 else 0.0
    total = 0.0
    gain = np.zeros_like(heat)
    for _ in range(round(WINDOW / dt)):
        theta = heat
        if latent > 0:
            theta = heat - np.minimum(np.maximum(heat - MELT, 0), latent)
        rate = np.exp(-BARRIER / np.maximum(theta, 1e-300)) - baseline
        total += dt * np.dot(volume, rate)
        flow = conductance * (theta[1:] - theta[:-1])
        gain[:] = 0.0
        gain[:-1] += flow
        gain[1:] -= flow
        heat = heat + dt * (gain / volume - loss_rate * (theta - background))
    return DENSITY * ATTEMPT * total


print(f"Atom density: {DENSITY:.0f} per nm^3")
print(f"Heat capacity: {CAPACITY:.0f} k_B per nm^3")
print(f"Jump barrier: {BARRIER:.2f} eV")
print(f"Attempt rate: {ATTEMPT:.0f} per ps")
print(f"Lattice heat diffusivity: {DIFFUSIVITY:.1f} nm^2/ps")
print(f"Diffusivity with electrons: {DIFFUSIVITY_ELECTRONS:.1f} nm^2/ps")
print(f"Melting temperature: {MELT_KELVIN:.0f} K")
print(f"Latent heat of melting: {LATENT_PER_ATOM:.2f} eV per atom")
print(f"Heat loss time to electrons: {LOSS_TIME:.1f} ps")
print(f"Finite source width per axis: {CORE:.1f} nm")
print(f"Time window of numerical solutions: {WINDOW:.0f} ps")

for dim, name, source, source_unit, unit in (
        (3, "Point", 5000.0, "eV", "jumps"),
        (2, "Line", 2000.0, "eV/nm", "jumps/nm")):
    p = 1 + 2 / dim
    size = source / (CAPACITY * BARRIER)
    predicted = law_jumps(dim, source)

    # Space-time sums, with the same grid for both source strengths.
    theta, t, weight = sample_field(dim, source)
    density = jump_density(theta, weight)
    summed = density.sum()
    theta_low, _, weight_low = sample_field(dim, source / 4)
    summed_low = jump_density(theta_low, weight_low).sum()
    slope = np.log(summed / summed_low) / np.log(4)
    assert abs(summed / predicted - 1) < 2e-3
    assert abs(summed_low / law_jumps(dim, source / 4) - 1) < 2e-3
    assert abs(slope - p) < 2e-3

    # Space-time volume hotter than melting; tolerance covers edge cells.
    hot_law = (law_prefactor(dim) / gamma(p + 1)
               * (source / (CAPACITY * MELT))**p / DIFFUSIVITY)
    hot_sum = np.sum(weight * (theta > MELT))
    assert abs(hot_sum / hot_law - 1) < 5e-3

    # Temperatures and times at which the jumps happen.
    above_melt = gammainc(p, BARRIER / MELT)
    assert abs(density[theta > MELT].sum() / summed - above_melt) < 5e-3
    assert abs(np.sum(density * BARRIER / theta) / summed - p) < 5e-3
    mean_time = (size**(2 / dim) / (4 * np.pi * DIFFUSIVITY)
                 * gamma(1 + 4 / dim) / gamma(1 + 2 / dim)
                 * ((1 + 2 / dim) / (1 + 4 / dim))**(dim / 2))
    assert abs(np.sum(density * t) / summed / mean_time - 1) < 5e-3

    # Heat equation from a narrow source; its width and the mesh cost accuracy.
    narrow = solve_heat(dim, source, 0.3)
    narrow_half = solve_heat(dim, source / 2, 0.3)
    narrow_slope = np.log2(narrow / narrow_half)
    assert abs(narrow / predicted - 1) < 0.02
    assert abs(narrow_slope - p) < 0.03

    # A Gaussian source is an ideal source that has already aged.
    wide = solve_heat(dim, source, CORE)
    wide_half = solve_heat(dim, source / 2, CORE)
    wide_slope = np.log2(wide / wide_half)
    age = CORE**2 / (2 * DIFFUSIVITY)
    aged_sum = density[t[:, 0] > age].sum()
    assert abs(wide / aged_sum - 1) < 0.01
    assert wide < predicted and wide_slope > p
    coarse = solve_heat(dim, source, CORE, step=0.2)
    mesh_shift = 100 * (wide / coarse - 1)
    assert abs(mesh_shift) < 2.0

    # Effects left out of the law, relative to the same finite source.
    melted = solve_heat(dim, source, CORE, latent=LATENT_PER_ATOM / 3)
    drained = solve_heat(dim, source, CORE, loss_rate=1 / LOSS_TIME)
    cold = solve_heat(dim, source, CORE, background=77 * KB)
    warm = solve_heat(dim, source, CORE, background=300 * KB)

    # Late excess rate in a solid at 300 K, integrated over all space.
    base = 300 * KB
    late_law = (DENSITY * ATTEMPT * np.exp(-BARRIER / base)
                * BARRIER / base**2 * source / CAPACITY)
    late_time = 1e5
    reach = 8 * np.sqrt(2 * DIFFUSIVITY * late_time)
    dr = reach / 4000
    r = (np.arange(4000) + 0.5) * dr
    rise = field(dim, source, r, late_time)
    excess = (np.exp(-BARRIER / base)
              * np.expm1(BARRIER * rise / (base * (base + rise))))
    late_sum = (DENSITY * ATTEMPT * SOLID_ANGLE[dim] * dr
                * np.sum(r**(dim - 1) * excess))
    assert abs(late_sum / late_law - 1) < 0.01

    print(f"{name} deposit: {source:.0f} {source_unit}")
    print(f"{name} deposit/(c E): {size:.3f} nm^{dim}")
    print(f"{name} law prefactor: {law_prefactor(dim):.6f}")
    print(f"{name} law: {predicted:.1f} {unit}")
    print(f"{name} space-time sum: {summed:.1f} {unit}; power {slope:.4f}")
    print(f"{name} heat solver, 0.3 nm source: {narrow:.1f} {unit};"
          f" power {narrow_slope:.3f}")
    print(f"{name} space-time volume above melting: {hot_law:.2f}"
          f" nm^{dim} ps")
    print(f"{name} temperature E/(p k_B): {BARRIER / p / KB:.0f} K")
    print(f"{name} share of jumps above melting: {100 * above_melt:.1f} %")
    print(f"{name} mean jump time: {mean_time:.3f} ps;"
          f" attempts {mean_time * ATTEMPT:.1f}")
    print(f"{name} finite source: {wide:.1f} {unit};"
          f" local power {wide_slope:.3f}")
    print(f"{name} finite source / law: {wide / predicted:.3f}")
    print(f"{name} mesh shift, 0.2 to 0.1 nm: {mesh_shift:.3f} %")
    print(f"{name} factor from latent heat: {melted / wide:.3f}")
    print(f"{name} factor from electron heat loss: {drained / wide:.3f}")
    print(f"{name} factor from 77 K start: {cold / wide:.3f}")
    print(f"{name} factor from 300 K start: {warm / wide:.3f}")
    print(f"{name} late excess rate at 300 K: {late_law:.3f} {unit}/ps")
    print(f"{name} law with electron conduction:"
          f" {law_jumps(dim, source, DIFFUSIVITY_ELECTRONS):.1f} {unit}")

print(f"Line law converted: {law_jumps(2, 2000.0) / 10:.1f} jumps/angstrom")
print("done: every assertion held")
```

Output:

```
Atom density: 90 per nm^3
Heat capacity: 270 k_B per nm^3
Jump barrier: 0.40 eV
Attempt rate: 10 per ps
Lattice heat diffusivity: 1.0 nm^2/ps
Diffusivity with electrons: 10.0 nm^2/ps
Melting temperature: 1770 K
Latent heat of melting: 0.17 eV per atom
Heat loss time to electrons: 5.0 ps
Finite source width per axis: 1.0 nm
Time window of numerical solutions: 20 ps
Point deposit: 5000 eV
Point deposit/(c E): 46.296 nm^3
Point law prefactor: 0.022258
Point law: 11957.6 jumps
Point space-time sum: 11957.8 jumps; power 1.6666
Point heat solver, 0.3 nm source: 11907.0 jumps; power 1.676
Point space-time volume above melting: 44.04 nm^3 ps
Point temperature E/(p k_B): 2785 K
Point share of jumps above melting: 81.2 %
Point mean jump time: 0.817 ps; attempts 8.2
Point finite source: 8000.0 jumps; local power 2.292
Point finite source / law: 0.669
Point mesh shift, 0.2 to 0.1 nm: -0.384 %
Point factor from latent heat: 0.905
Point factor from electron heat loss: 0.763
Point factor from 77 K start: 1.111
Point factor from 300 K start: 1.628
Point late excess rate at 300 K: 1.902 jumps/ps
Point law with electron conduction: 1195.8 jumps
Line deposit: 2000 eV/nm
Line deposit/(c E): 18.519 nm^2
Line law prefactor: 0.039789
Line law: 12280.5 jumps/nm
Line space-time sum: 12280.8 jumps/nm; power 1.9998
Line heat solver, 0.3 nm source: 12243.5 jumps/nm; power 2.010
Line space-time volume above melting: 46.92 nm^2 ps
Line temperature E/(p k_B): 2321 K
Line share of jumps above melting: 73.7 %
Line mean jump time: 1.965 ps; attempts 19.6
Line finite source: 10565.5 jumps/nm; local power 2.354
Line finite source / law: 0.860
Line mesh shift, 0.2 to 0.1 nm: -0.129 %
Line factor from latent heat: 0.908
Line factor from electron heat loss: 0.529
Line factor from 77 K start: 1.126
Line factor from 300 K start: 1.741
Line late excess rate at 300 K: 0.761 jumps/nm/ps
Line law with electron conduction: 1228.0 jumps/nm
Line law converted: 1228.0 jumps/angstrom
done: every assertion held
```
